# True muonium: levels, annihilation rates and the electron-loop energy shift: test program

```python
# True muonium (TM, mu+ mu-) versus positronium (Ps). m = constituent mass, reduced mass m/2,
# a = 2 hbar/(m c alpha). Results under test (leading order in alpha):
#  E_n = -m c^2 alpha^2/(4 n^2), |psi_nS(0)|^2 = 1/(pi a^3 n^3), Gamma = |psi(0)|^2 (sigma v)
#  triplet -> f fbar: sigma v = 4 pi alpha^2/3 * b(3-b^2)/2, b^2 = 1-(m_f/m)^2  [hbar^2/(m^2 c)]
#     so Gamma(1S triplet -> e+e-) = alpha^5 m_mu c^2/(6 hbar) = -2 dE_ann Im Pi / hbar
#  singlet -> 2 gamma: 4 pi alpha^2 ; triplet -> 3 gamma: 16 (pi^2-9) alpha^3/9  [same unit]
#  Uehling: dE = -(alpha hbar c/a)(2 alpha/3pi) int_1^inf w(t) f(2 beta t) dt,
#     w = (1+1/2t^2) sqrt(t^2-1)/t^2, beta = a/lam_e, lam_e = hbar/(m_e c),
#     f(x) = a <exp(-x r/a)/r>.  Pi(s) = renormalized one-loop electron vacuum polarization.
import numpy as np
import mpmath as mp
from itertools import permutations, product
from scipy.constants import alpha, hbar, c, e, m_e, physical_constants, pi
from scipy.integrate import quad
from scipy.linalg import solve_banded

m_mu = physical_constants['muon mass'][0]
lam_e = hbar/(m_e*c)
def close(x, y, tol): return abs(x - y) <= tol*abs(y)
def bohr(m): return 2*hbar/(m*c*alpha)
def level(m, n): return -m*c**2*alpha**2/(4*n**2)
def dens0(m, n): return 1/(pi*bohr(m)**3*n**3)
def massfac(ratio):
    b = np.sqrt(1 - ratio**2)
    return b*(3 - b*b)/2

# ---- radial problem: r = exp(x), u = sqrt(r) phi, same SI grid for both atoms ----
r_min, r_max, N = 1e-22, 1e-8, 8000
r_fine = np.exp(np.linspace(np.log(r_min), np.log(r_max), 2*N + 1))
z = np.arange(0, 30.05, 0.1)             # t = cosh z; integrand even in z and zero at z = 0
wz = 0.1*(2*alpha/(3*pi))*(1 + 0.5/np.cosh(z)**2)*np.tanh(z)**2
ex = np.exp(-np.outer(r_fine, 2*np.cosh(z)/lam_e))
g_fine, dg_fine = ex @ wz, -ex @ (wz*2*np.cosh(z)/lam_e)   # U = -(alpha hbar c/r) g
del ex

def solve_grid(m, n, l, lam, stride):
    r, g, dg = (v[::stride][1:-1] for v in (r_fine, g_fine, dg_fine))
    h = np.log(r_max/r_min)/(len(r) + 1)
    B = m*r**2/hbar**2
    V = -alpha*hbar*c/r*(1 + lam*g)
    dV = alpha*hbar*c*((1 + lam*g)/r**2 - lam*dg/r)
    diag = (l + 0.5)**2 + B*V
    ab = np.full((3, len(r)), -1/h**2)
    ab[1] = 2/h**2 + diag - 1.05*level(m, n)*B      # shift; nearest true eigenvalue is found
    phi = np.ones(len(r))
    for _ in range(30):
        phi = solve_banded((1, 1), ab, B*phi)
        phi /= np.abs(phi).max()
    big = phi[np.abs(phi) > 1e-8]
    assert np.sum(big[1:]*big[:-1] < 0) == n - l - 1
    kin = np.sum(np.diff(np.concatenate(([0.], phi, [0.])))**2)/h**2
    E = (kin + np.sum(diag*phi**2))/np.sum(B*phi**2)
    j = 1714*(2//stride) - 1                         # same point, r near 1e-19 m, on both grids
    norm = h*np.sum(r**2*phi**2)
    direct = r[j]*phi[j]**2/(r[j] - r_min)**2/norm/(4*pi)
    force = m/hbar**2*h*np.sum(r**2*phi**2*dV)/norm/(4*pi)
    return np.array([E, direct, force])
def solve(m, n, l, lam=0.0):                         # Richardson removes the h^2 error
    return (4*solve_grid(m, n, l, lam, 1) - solve_grid(m, n, l, lam, 2))/3

states = {'1S': (1, 0), '2S': (2, 0), '2P': (2, 1)}
num = {}
for m in (m_e, m_mu):
    for name, (n, l) in states.items():
        num[m, name] = solve(m, n, l)
        assert close(num[m, name][0], level(m, n), 1e-6)
        if l == 0:
            assert close(num[m, name][1], dens0(m, n), 1e-5)
assert close(num[m_mu, '1S'][0]/num[m_e, '1S'][0], m_mu/m_e, 1e-6)

# ---- explicit Dirac spinors, hbar = c = m = 1 ----
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
       np.array([[1, 0], [0, -1]], complex)]
O2, I2, I4 = np.zeros((2, 2)), np.eye(2), np.eye(4)
gam = [np.block([[I2, O2], [O2, -I2]]).astype(complex)] + \
      [np.block([[O2, s], [-s, O2]]) for s in sig]
metric = np.array([1., -1, -1, -1])
def slash(p): return sum(metric[k]*p[k]*gam[k] for k in range(4))
def u_sp(p, mass, s): return (slash(p) + mass*I4)[:, s]/np.sqrt(p[0] + mass)
def v_sp(p, mass, s): return 1j*gam[2] @ u_sp(p, mass, s).conj()
def bar(w): return w.conj() @ gam[0]
rest = np.array([1., 0, 0, 0])
q2 = 1/np.sqrt(2)
singlet = {(0, 1): q2, (1, 0): -q2}
triplets = [{(0, 0): 1.}, {(0, 1): q2, (1, 0): q2}, {(1, 1): 1.}]
U0, VB0 = [u_sp(rest, 1, s) for s in (0, 1)], [bar(v_sp(rest, 1, s)) for s in (0, 1)]
def on_pair(M, st): return sum(cf*(VB0[b] @ M @ U0[a]) for (a, b), cf in st.items())
def current(st): return np.array([on_pair(gk, st) for gk in gam])

def sv_pair(st, mf):                                 # sigma v / alpha^2
    J, b, tot = current(st), np.sqrt(1 - mf*mf), 0.
    for ct, wt in zip(*np.polynomial.legendre.leggauss(4)):
        for ph in 2*pi*np.arange(6)/6:
            d = b*np.array([np.sqrt(1 - ct*ct)*np.cos(ph), np.sqrt(1 - ct*ct)*np.sin(ph), ct])
            p1, p2 = np.r_[1, d], np.r_[1, -d]
            for s1, s2 in product((0, 1), repeat=2):
                L = np.array([bar(u_sp(p1, mf, s1)) @ gk @ v_sp(p2, mf, s2) for gk in gam])
                tot += wt*(2*pi/6)*abs(4*pi*np.sum(metric*J*L)/4)**2
    return tot*b/(32*pi**2)/4
for mf in (m_e/m_mu, 0.6):
    assert sv_pair(singlet, mf) < 1e-20
    for st in triplets:
        assert close(sv_pair(st, mf), 4*pi/3*massfac(mf), 1e-10)
for st in triplets:
    J = current(st)
    assert abs(J[0]) < 1e-14 and close(np.sum(abs(J[1:])**2), 8, 1e-12)
assert close(1 - massfac(0.05), 6*(0.05**2/4)**2, 1e-2)

def photon_sum(ks, normal, sts):                     # sum over polarizations of |M/e^n|^2
    pols = [[slash(np.r_[0, normal]), slash(np.r_[0, np.cross(normal, k[1:]/k[0])])] for k in ks]
    out = np.zeros(len(sts))
    for ch in product((0, 1), repeat=len(ks)):
        M = np.zeros((4, 4), complex)
        for perm in permutations(range(len(ks))):
            chain, q = I4, rest
            for i, a_ in enumerate(perm):
                chain, q = pols[a_][ch[a_]] @ chain, q - ks[a_]
                if i < len(ks) - 1:
                    chain = (slash(q) + I4) @ chain/(np.sum(metric*q*q) - 1)
            M = M + chain
        out += [abs(on_pair(M, st))**2 for st in sts]
    return out
yhat, allst = np.array([0., 1, 0]), [singlet] + triplets
two = photon_sum([np.array([1, .6, 0, .8]), np.array([1, -.6, 0, -.8])], yhat, allst)
sv2 = (4*pi)**2*two[0]*(4*pi/(32*pi**2))/2/4
assert close(sv2, 4*pi, 1e-10) and two[1:].max() < 1e-20
gx, gw = np.polynomial.legendre.leggauss(7)
acc = np.zeros(4)   # one sixth of the Dalitz triangle; the factor 6 cancels the 1/3! of the photons
for tt, wt in zip((gx + 1)/4, gw/4):
    top = 1/(2 - tt)
    for x3, wr in zip((gx + 1)*top/2, gw*top/2):
        x1, x2 = 1 - x3*tt, 1 - x3*(1 - tt)
        ct = (x3**2 - x1**2 - x2**2)/(2*x1*x2)
        k1, k2 = x1*np.array([1., 0, 0, 1]), x2*np.array([1, np.sqrt(1 - ct*ct), 0, ct])
        acc += wt*wr*x3*photon_sum([k1, k2, 2*rest - k1 - k2], yhat, allst)
sv3 = (4*pi)**3*acc[1:].mean()/(32*pi**3)/4
assert close(sv3, 16*(pi**2 - 9)/9, 1e-5) and acc[0] < 1e-15

# ---- vacuum polarization from the Feynman-parameter definition ----
def Pi_time(s):                                      # s in units of m_e^2 c^4
    x1 = (1 - mp.sqrt(1 - 4/mp.mpf(s)))/2
    val = mp.quad(lambda x: x*(1 - x)*mp.log(1 - x*(1 - x)*s - 1e-30j), [0, x1, 0.5])
    return complex(4*alpha/pi*val)
def Pi_space(Q):
    return 4*alpha/pi*quad(lambda x: x*(1 - x)*np.log1p(x*(1 - x)*Q*Q), 0, .5,
                           epsabs=0, epsrel=1e-10, limit=200)[0]
def spectral(fun):                                   # int_1^inf w(t) fun(t) dt with t = 1/u
    return quad(lambda u: (1 + u*u/2)*np.sqrt(1 - u*u)/u*fun(1/u), 0, 1,
                epsabs=0, epsrel=1e-10, limit=300)[0]
s_tm = 4*(m_mu/m_e)**2
Pi_tm = Pi_time(s_tm)
assert close(Pi_tm.imag, -alpha/3*massfac(m_e/m_mu), 1e-8)
assert close(Pi_time(4/0.36).imag, -alpha/3*massfac(0.6), 1e-8)
assert close(Pi_tm.real, alpha/(3*pi)*(np.log(s_tm) - 5/3), 1e-4)
for Q in (0.1, 2., 30.):
    assert close(2*alpha/(3*pi)*spectral(lambda t: Q*Q/(Q*Q + 4*t*t)), Pi_space(Q), 1e-7)

# ---- rates in SI ----
unit = hbar**2/(m_mu**2*c)
rate0 = m_mu*c**2/hbar
G_ee = alpha**5*rate0/6*massfac(m_e/m_mu)
sv_ee = alpha**2*unit*sv_pair(triplets[1], m_e/m_mu)
assert close(num[m_mu, '1S'][1]*sv_ee, G_ee, 1e-5)
assert close(num[m_mu, '2S'][1]*sv_ee, G_ee/8, 1e-5)
dE_ann = num[m_mu, '1S'][1]*4*pi*alpha*np.sum(abs(current(triplets[0]))**2)/16*hbar*unit
assert close(dE_ann, m_mu*c**2*alpha**4/4, 1e-5)
assert close(-2*dE_ann*Pi_tm.imag/hbar, G_ee, 1e-5)
G_2g, G_3g = alpha**5*rate0/2, 2*(pi**2 - 9)/(9*pi)*alpha**6*rate0
assert close(num[m_mu, '1S'][1]*alpha**2*sv2*unit, G_2g, 1e-5)
assert close(num[m_mu, '1S'][1]*alpha**3*sv3*unit, G_3g, 3e-5)

# ---- Uehling shifts ----
f = {'1S': lambda x: 1/(1 + x/2)**2, '2S': lambda x: (1 + 2*x*x)/(4*(1 + x)**4),
     '2P': lambda x: 1/(4*(1 + x)**4)}
def I_ue(name, beta): return spectral(lambda t: f[name](2*beta*t))
def shift(m, name, beta): return -alpha*hbar*c/bohr(m)*2*alpha/(3*pi)*I_ue(name, beta)
beta, beta_ps = bohr(m_mu)/lam_e, bohr(m_e)/lam_e
mom = -alpha*hbar*c/bohr(m_mu)*2/pi*quad(lambda y: Pi_space(y/beta)/(1 + y*y/4)**2,
                                         0, np.inf, epsabs=0, epsrel=1e-8)[0]
assert close(shift(m_mu, '1S', beta), mom, 1e-6)
pm = {k: (solve(m_mu, *nl, 1.), solve(m_mu, *nl, -1.)) for k, nl in states.items()}
for k in states:                                     # odd part in U; third order is ~1e-6 relative
    assert close((pm[k][0][0] - pm[k][1][0])/2, shift(m_mu, k, beta), 1e-4)
second = (pm['1S'][0][0] + pm['1S'][1][0])/2 - num[m_mu, '1S'][0]
assert second < 0 and abs(second) < 1e-2*abs(shift(m_mu, '1S', beta))
dpsi = (pm['1S'][0] - pm['1S'][1])[1:]/2/dens0(m_mu, 1)
assert close(dpsi[0], dpsi[1], 1e-3) and dpsi[0] > 0
assert close(I_ue('1S', 1e5)*1e10, 0.4, 1e-4)
contact = -4*alpha**5*(m_mu/2)**3*c**2/(15*pi*m_e**2)
ps_contact = -alpha**5*m_e*c**2/(30*pi)
assert close(shift(m_e, '1S', beta_ps), ps_contact, 2/beta_ps)
assert 1.5 < contact/shift(m_mu, '1S', beta) < 2.5

sc = m_e/m_mu
rows = [('1/alpha', 1/alpha, ''), ('m_mu c^2', m_mu*c*c/e/1e6, 'MeV'), ('m_e c^2', m_e*c*c/e/1e6, 'MeV'),
 ('m_mu/m_e', 1/sc, ''), ('hbar', hbar, 'J s'), ('m_mu c^2/hbar', rate0, '1/s'), ('alpha^5', alpha**5, ''),
 ('a(Ps)', bohr(m_e), 'm'), ('a(TM)', bohr(m_mu), 'm'), ('lam_e', lam_e, 'm'),
 ('binding Ps 1S', -level(m_e, 1)/e, 'eV'), ('binding TM 1S', -level(m_mu, 1)/e, 'eV'),
 ('binding TM 1S', -level(m_mu, 1), 'J'), ('binding TM 1S, grid', -num[m_mu, '1S'][0]/e, 'eV'),
 ('binding TM n=2', -level(m_mu, 2)/e, 'eV'), ('|psi(0)|^2 TM 1S', dens0(m_mu, 1), '1/m^3'),
 ('sigma v triplet->ee', sv_ee, 'm^3/s'), ('1 - mass factor, 6(m_e^2/s)^2', 6/s_tm**2, ''),
 ('Gamma 1S triplet->ee', G_ee, '1/s'), ('hbar Gamma', hbar*G_ee/e, 'eV'),
 ('tau 1S triplet->ee', 1e12/G_ee, 'ps'), ('tau 2S triplet->ee', 8e12/G_ee, 'ps'),
 ('c tau 1S triplet', c/G_ee, 'm'), ('Gamma TM singlet->2g', G_2g, '1/s'),
 ('tau TM singlet->2g', 1e12/G_2g, 'ps'), ('tau Ps singlet->2g', 1e12/(G_2g*sc), 'ps'),
 ('3g sigma v coefficient, numeric', sv3, ''), ('2(pi^2-9)/(9 pi)', 2*(pi**2 - 9)/(9*pi), ''),
 ('Gamma TM triplet->3g', G_3g, '1/s'), ('tau TM triplet->3g alone', 1e12/G_3g, 'ps'),
 ('tau Ps triplet->3g', 1e12/(G_3g*sc), 'ps'), ('Gamma_3g/Gamma_ee', G_3g/G_ee, ''),
 ('m_mu c^2 alpha^4', m_mu*c*c*alpha**4/e, 'eV'), ('dE_ann TM 1S', m_mu*c*c*alpha**4/4/e, 'eV'),
 ('Im Pi(4 m_mu^2)', Pi_tm.imag, ''), ('2 Re Pi(4 m_mu^2)', 2*Pi_tm.real, ''),
 ('beta TM', beta, ''), ('beta Ps', beta_ps, ''), ('alpha hbar c/a (TM)', alpha*hbar*c/bohr(m_mu)/e, 'eV'),
 ('prefactor (alpha hbar c/a) 2alpha/3pi', alpha*hbar*c/bohr(m_mu)/e*2*alpha/(3*pi), 'eV')]
rows += [('integral w f, ' + k, I_ue(k, beta), '') for k in states]
rows += [('Uehling TM ' + k, shift(m_mu, k, beta)/e, 'eV') for k in states]
rows += [('Uehling TM 1S, momentum space', mom/e, 'eV'),
 ('Uehling E(2P)-E(2S)', (shift(m_mu, '2P', beta) - shift(m_mu, '2S', beta))/e, 'eV'),
 ('contact formula TM 1S', contact/e, 'eV'), ('contact/true', contact/shift(m_mu, '1S', beta), ''),
 ('Uehling Ps 1S', shift(m_e, '1S', beta_ps)/e, 'eV'), ('contact formula Ps 1S', ps_contact/e, 'eV'),
 ('muon loop in exchanged photon only, TM 1S (scaled Ps)', shift(m_mu, '1S', beta_ps)/e, 'eV'),
 ('second order in U, TM 1S', second/e, 'eV'),
 ('Uehling 1S / binding', shift(m_mu, '1S', beta)/level(m_mu, 1), ''),
 ('Coulomb+Uehling binding 1S', -(level(m_mu, 1) + shift(m_mu, '1S', beta))/e, 'eV'),
 ('Uehling rel. change of |psi(0)|^2', dpsi[0], ''), ('alpha/pi', alpha/pi, '')]
for label, val, un in rows:
    print(f'{label} = {val:.6g} {un}'.rstrip())
print('all assertions hold')
```

Running it gives:

```
1/alpha = 137.036
m_mu c^2 = 105.658 MeV
m_e c^2 = 0.510999 MeV
m_mu/m_e = 206.768
hbar = 1.05457e-34 J s
m_mu c^2/hbar = 1.60523e+23 1/s
alpha^5 = 2.06932e-11
a(Ps) = 1.05835e-10 m
a(TM) = 5.11855e-13 m
lam_e = 3.86159e-13 m
binding Ps 1S = 6.80285 eV
binding TM 1S = 1406.61 eV
binding TM 1S = 2.25364e-16 J
binding TM 1S, grid = 1406.61 eV
binding TM n=2 = 351.653 eV
|psi(0)|^2 TM 1S = 2.37361e+36 1/m^3
sigma v triplet->ee = 2.33241e-25 m^3/s
1 - mass factor, 6(m_e^2/s)^2 = 2.05161e-10
Gamma 1S triplet->ee = 5.53622e+11 1/s
hbar Gamma = 0.000364401 eV
tau 1S triplet->ee = 1.80629 ps
tau 2S triplet->ee = 14.4503 ps
c tau 1S triplet = 0.000541511 m
Gamma TM singlet->2g = 1.66087e+12 1/s
tau TM singlet->2g = 0.602095 ps
tau Ps singlet->2g = 124.494 ps
3g sigma v coefficient, numeric = 1.54596
2(pi^2-9)/(9 pi) = 0.0615119
Gamma TM triplet->3g = 1.49104e+09 1/s
tau TM triplet->3g alone = 670.673 ps
tau Ps triplet->3g = 138674 ps
Gamma_3g/Gamma_ee = 0.00269325
m_mu c^2 alpha^4 = 0.299616 eV
dE_ann TM 1S = 0.074904 eV
Im Pi(4 m_mu^2) = -0.00243245
2 Re Pi(4 m_mu^2) = 0.0160782
beta TM = 1.3255
beta Ps = 274.072
alpha hbar c/a (TM) = 2813.23 eV
prefactor (alpha hbar c/a) 2alpha/3pi = 4.35641 eV
integral w f, 1S = 0.111363
integral w f, 2S = 0.0133686
integral w f, 2P = 0.000328182
Uehling TM 1S = -0.485143 eV
Uehling TM 2S = -0.0582391 eV
Uehling TM 2P = -0.00142969 eV
Uehling TM 1S, momentum space = -0.485143 eV
Uehling E(2P)-E(2S) = 0.0568094 eV
contact formula TM 1S = -0.991807 eV
contact/true = 2.04436
Uehling Ps 1S = -1.11695e-07 eV
contact formula Ps 1S = -1.12196e-07 eV
muon loop in exchanged photon only, TM 1S (scaled Ps) = -2.3095e-05 eV
second order in U, TM 1S = -0.000322607 eV
Uehling 1S / binding = 0.000344901
Coulomb+Uehling binding 1S = 1407.1 eV
Uehling rel. change of |psi(0)|^2 = 0.0024597
alpha/pi = 0.00232282
all assertions hold
```
